# Radial functions: a test that failed at first

The program, its output, the diagnosis and the repair follow.

```python
# Result under test (Rydberg units: bohr, Ry; V = -2Z/r; int R^2 r^2 dr = 1; R > 0 near 0).
# With f = R_nl/r^l = a0 + a1 r + a2 r^2 + ..., k = n-l-1:
#   a0 = C_nl = (2Z/n)^(l+3/2)/(2l+1)! * sqrt((n+l)!/(2n k!))
#   a1/a0 = -Z/(l+1) for every n, any energy, and any bounded extra potential W
#   a2/a0 = (2Z^2/(l+1) - E + W(0))/(2(2l+3))
# Independent roads: symbolic ODE solution, Ritz diagonalisation, library Coulomb functions.
from math import factorial as fac, comb, sqrt
from fractions import Fraction as Fr
import numpy as np
import sympy as sp
import mpmath as mp
from scipy.special import eval_genlaguerre
from scipy.constants import physical_constants as pc, alpha as fine


def limit_sq_unit(n, l):  # C_nl^2 / Z^(2l+3), factorial form
    return Fr(2, n)**(2*l+3) * Fr(fac(n+l), 2*n*fac(n-l-1)*fac(2*l+1)**2)


def limit(n, l, z):
    return sqrt(limit_sq_unit(n, l)) * z**(l+1.5)


def second(l, z, energy, w0=0):
    return (2*z**2/(l+1) - energy + w0) / (2*(2*l+3))


# symbolic solution of the radial equation, normalised by exact integration
r, x, Zs = sp.symbols('r x Z', positive=True)
for n in range(1, 6):
    for l in range(n):
        k = n-l-1
        gs = list(sp.symbols('g1:%d' % (k+1))) if k else []
        g = 1 + sum(c*r**(i+1) for i, c in enumerate(gs))
        f = sp.exp(-Zs*r/n)*g
        En = -Zs**2/n**2
        res = sp.expand((r*f.diff(r, 2) + 2*(l+1)*f.diff(r) + (2*Zs + En*r)*f)*sp.exp(Zs*r/n))
        if k:
            sol = sp.solve(sp.Poly(res, r).coeffs(), gs, dict=True)[0]
            res, g = sp.expand(res.subs(sol)), sp.expand(g.subs(sol))
        assert res == 0
        norm = sum(c*fac(p)/(2*Zs/n)**(p+1)
                   for (p,), c in sp.Poly(sp.expand(g**2*r**(2*l+2)), r).terms())
        c2 = limit_sq_unit(n, l)
        assert sp.simplify(1/norm - sp.Rational(c2.numerator, c2.denominator)*Zs**(2*l+3)) == 0
        a = [sum(g.coeff(r, m)*(-Zs/n)**(j-m)/fac(j-m) for m in range(j+1)) for j in range(6)]
        assert sp.expand(a[1] + Zs/(l+1)) == 0
        assert sp.expand(a[2] - second(l, Zs, En)) == 0
        for j in range(1, 5):
            assert sp.expand((j+1)*(j+2*l+2)*a[j+1] + 2*Zs*a[j] + En*a[j-1]) == 0

# Laguerre facts: Rodrigues form, explicit sum, differential equation, origin values, norm
for al in (1, 3, 5, 7):
    for k in range(5):
        rod = sp.expand(x**(-al)*sp.exp(x)*sp.diff(x**(k+al)*sp.exp(-x), x, k)/fac(k))
        lsum = sum((-1)**m*comb(k+al, k-m)*x**m/fac(m) for m in range(k+1))
        assert sp.expand(rod - lsum) == 0
        assert sp.expand(x*rod.diff(x, 2) + (al+1-x)*rod.diff(x) + k*rod) == 0
        assert rod.subs(x, 0) == comb(k+al, k)
        assert rod.diff(x).subs(x, 0)/rod.subs(x, 0) == sp.Rational(-k, al+1)
        val = sum(c*fac(p) for (p,), c in sp.Poly(sp.expand(x**(al+1)*rod**2), x).terms())
        assert val == sp.Rational((2*k+al+1)*fac(k+al), fac(k))

# product form and large-n behaviour
for l in range(6):
    top = Fr(4, (fac(l)*int(sp.factorial2(2*l+1)))**2)
    for n in list(range(l+1, 30)) + [400]:
        prod = Fr(1)
        for s in range(1, l+1):
            prod *= 1 - Fr(s*s, n*n)
        assert limit_sq_unit(n, l) == top*prod/n**3
        assert n**3*limit_sq_unit(n, l) <= (n+1)**3*limit_sq_unit(n+1, l) <= top
    assert abs(400**3*limit_sq_unit(400, l)/top - 1) < 4e-4

# Ritz method: u = x^(l+1) e^(-x/2) polynomial, x = 2 beta r, exact integer matrix elements
Z, NB = 47, 40
beta = 0.4*Z


def root_ratio(num, den):  # num/sqrt(den) for big integers
    return (1 if num >= 0 else -1)*sqrt(num*num/den)


class Ritz:
    def __init__(self, l):
        self.l, al = l, 2*l+2
        self.P = np.array([[(-1)**m*comb(j+al, j-m)*(fac(j)//fac(m)) if m <= j else 0
                            for m in range(NB)] for j in range(NB)], dtype=object)
        S = self.raw(lambda a, b: fac(a+b))
        assert all(S[i, j] == 0 for i in range(NB) for j in range(i))
        self.S = [S[j, j] for j in range(NB)]
        self.T = self.mat(lambda a, b: 4*(a*b+l*(l+1))*fac(a+b-2) - fac(a+b), 4)
        self.V = self.mat(lambda a, b: fac(a+b-1), 1)
        self.G = np.array([[root_ratio(self.P[j, m], self.S[j]) for j in range(NB)]
                           for m in range(3)])

    def raw(self, mom):
        pw = range(self.l+1, self.l+1+NB)
        M = np.array([[mom(a, b) for b in pw] for a in pw], dtype=object)
        return self.P.dot(M).dot(self.P.T)

    def mat(self, mom, den):
        A = self.raw(mom)
        return np.array([[root_ratio(A[i, j], den*den*self.S[i]*self.S[j])
                          for j in range(NB)] for i in range(NB)])

    def screened(self, qn, qd):  # matrix of exp(-(qn/qd - 1) x)/x
        K = 2*(self.l+NB)
        return self.mat(lambda a, b: fac(a+b-1)*qd**(a+b)*qn**(K-a-b), qn**K)

    def solve(self, inv_x, index, mass=1.0):  # returns E, |a0|, a1/a0, a2/a0
        w, v = np.linalg.eigh((2*beta)**2*self.T/mass - 2*Z*2*beta*inv_x)
        g0, g1, g2 = self.G @ v[:, index]
        return (w[index], abs(g0)*(2*beta)**(self.l+1.5), 2*beta*(g1/g0 - 0.5),
                (2*beta)**2*(g2/g0 - g1/g0/2 + 0.125))


def close(u, v, tol):
    return abs(u/v - 1) < tol


ritz = [Ritz(l) for l in range(4)]
coul = {}
mass = 0.8
for l in range(4):
    for n in range(l+1, 6):
        E, c, s1, s2 = coul[n, l] = ritz[l].solve(ritz[l].V, n-l-1)
        assert close(E, -Z**2/n**2, 1e-10) and close(c, limit(n, l, Z), 1e-7)
        assert close(s1, -Z/(l+1), 1e-7) and close(s2, second(l, Z, -Z**2/n**2), 1e-5)
    E, c, s1, s2 = ritz[l].solve(ritz[l].V, 3-l, mass)
    assert close(c, limit(4, l, mass*Z), 1e-7) and close(s1, -mass*Z/(l+1), 1e-7)

lam_y, yuk = 2*beta/16, {}
for n, l in ((1, 0), (2, 0), (2, 1), (3, 2)):
    E, c, s1, s2 = yuk[n, l] = ritz[l].solve(ritz[l].screened(17, 16), n-l-1)
    assert E < 0 and not close(c, limit(n, l, Z), 1e-4)
    assert close(s1, -Z/(l+1), 1e-6) and close(s2, second(l, Z, E, 2*Z*lam_y), 1e-4)
lam_s, smear = 2*beta/4, {}
for l in (0, 1):
    E, c, s1, s2 = smear[l] = ritz[l].solve(ritz[l].V - ritz[l].screened(5, 4), 0)
    assert abs(s1) < 1e-6*Z and close(s2, second(l, 0, E, -2*Z*lam_s), 1e-4)

# continuum cusp and exponent of the irregular solution from library Coulomb functions
mp.mp.dps = 40
cont = {}
for l in range(3):
    for kw in (5, 30):
        eta, h = -mp.mpf(Z)/kw, mp.mpf('1e-12')
        lnf = [mp.log(mp.coulombf(l, eta, kw*t)/t**(l+1)) for t in (h, 2*h)]
        cont[l, kw] = float((lnf[1]-lnf[0])/h)
        assert close(cont[l, kw], -Z/(l+1), 1e-8)
    t, eta = mp.mpf('1e-9'), -mp.mpf(Z)/30
    irr = [abs(mp.coulombg(l, eta, 30*u))/u**(l+1) for u in (t, 2*t)]
    assert abs(mp.log(irr[1]/irr[0])/mp.log(2) + 2*l+1) < 1e-4

# worked example
a0pm = pc['Bohr radius'][0]*1e12
print(f"Z = {Z}, (Z alpha)^2 = {(Z*fine)**2:.4f}, bohr = {a0pm:.4f} pm")
print(f"Ritz basis: {NB} functions, beta = {beta:.2f} 1/bohr")
n = 4
print(f"n=4: 2Z/n = {2*Z/n:.3f} 1/bohr, E = {-Z**2/n**2:.4f} Ry")
for l in range(4):
    k, name = n-l-1, '4' + 'spdf'[l]
    L0 = eval_genlaguerre(k, 2*l+1, 0.0)
    Nn = sqrt((2*Z/n)**3*fac(k)/(2*n*fac(n+l)))
    assert close(Nn*(2*Z/n)**l*L0, coul[n, l][1], 1e-7)
    print(f"{name}: L(0) = {L0:.0f}, N = {Nn:.6g} bohr^-3/2, (2Z/n)^l = {(2*Z/n)**l:.6g} bohr^-{l}")
    print(f"{name}: C = {limit(n, l, Z):.7g}, Ritz {coul[n, l][1]:.7g} bohr^-{l+1.5}; "
          f"C/Z^{l+1.5} = {limit(n, l, 1):.6g}")
    pe, pl = -Z/n, -(Z/n)*k/(l+1)
    print(f"{name}: slope {pe:.4f} + ({pl:.4f}) = {pe+pl:.4f}, Ritz {coul[n, l][2]:.6f} 1/bohr")
    print(f"{name}: slope = {(pe+pl)/a0pm:.5f} 1/pm, C = {limit(n, l, Z)/a0pm**(l+1.5):.5g} pm^-{l+1.5}")
r1, l = 0.002, 1
print(f"np series, test radius r1 = {r1} bohr, Z r1 = {Z*r1:.3f}, 1 + a1 r1/a0 = {1-Z*r1/2:.6f}")
for n in range(2, 6):
    E, c, s1, s2 = coul[n, l]
    xx = 2*Z*r1/n
    exact = np.exp(-xx/2)*eval_genlaguerre(n-2, 3, xx)/eval_genlaguerre(n-2, 3, 0.0)
    b2 = second(l, Z, -Z**2/n**2)
    quad = 1 - Z*r1/2 + b2*r1**2
    assert abs(exact - quad) < 0.05*(Z*r1)**3 and exact - (1 - Z*r1/2) > 0.9*b2*r1**2
    print(f"{n}p: E = {E:.4f} Ry, C = {limit(n, l, Z):.6g} bohr^-5/2, Ritz slope {s1:.6f} 1/bohr")
    print(f"{n}p: a2/a0 = {b2:.4f}, Ritz {s2:.4f} 1/bohr^2; f(r1)/f(0) = {exact:.6f}, quadratic {quad:.6f}")
print(f"limit of n^3 C^2/Z^5 for p, value at n=400: {float(400**3*limit_sq_unit(400, 1)):.6f}")
print(f"Yukawa: lambda = {lam_y:.3f} 1/bohr, W(0) = {2*Z*lam_y:.2f} Ry")
for (n, l), (E, c, s1, s2) in yuk.items():
    print(f"Yukawa {n}{'spdf'[l]}: E = {E:.3f} Ry, a0/C = {c/limit(n, l, Z):.5f}, slope {s1:.5f} 1/bohr")
print(f"smeared: lambda = {lam_s:.2f} 1/bohr, V(0) = {-2*Z*lam_s:.1f} Ry")
for l, (E, c, s1, s2) in smear.items():
    print(f"smeared lowest l={l}: E = {E:.3f} Ry, |slope| = {abs(s1):.6f} 1/bohr, a2/a0 = {s2:.3f} 1/bohr^2")
print(f"mass ratio {mass}: 4p Ritz slope {ritz[1].solve(ritz[1].V, 2, mass)[2]:.5f} 1/bohr")
for l in range(3):
    print(f"continuum l={l}: slope {cont[l, 5]:.6f} (E = 25 Ry), {cont[l, 30]:.6f} (E = 900 Ry) 1/bohr")
print("done: every assertion held")
```

It fails:

```
Traceback (most recent call last):
  File "check.py", line 46, in <module>
    a = [sum(g.coeff(r, m)*(-Zs/n)**(j-m)/fac(j-m) for m in range(j+1)) for j in range(6)]
        ^^^^^^^^^^^^^^^^^^^^^^^^^^^^^^^^^^^^^^^^^^^^^^^^^^^^^^^^^^^^^^^^^^^^^^^^^^^^^^^^^^
  File "check.py", line 46, in <listcomp>
    a = [sum(g.coeff(r, m)*(-Zs/n)**(j-m)/fac(j-m) for m in range(j+1)) for j in range(6)]
         ^^^^^^^^^^^^^^^^^^^^^^^^^^^^^^^^^^^^^^^^^^^^^^^^^^^^^^^^^^^^^^
  File "check.py", line 46, in <genexpr>
    a = [sum(g.coeff(r, m)*(-Zs/n)**(j-m)/fac(j-m) for m in range(j+1)) for j in range(6)]
             ^^^^^^^
AttributeError: 'int' object has no attribute 'coeff'
```

The author's reading of the failure: For nodeless states (k = 0) the polynomial g was built as 1 plus an empty sum, which is a plain Python integer and has no sympy method `coeff`. This is a programming fault and does not touch the physics. The polynomial now starts from `sp.Integer(1)`, and its coefficients are read from a sympy `Poly` padded with zeros. No tested quantity or tolerance is changed.

Diff:

```diff
@@ -32,5 +32,5 @@
         k = n-l-1
         gs = list(sp.symbols('g1:%d' % (k+1))) if k else []
-        g = 1 + sum(c*r**(i+1) for i, c in enumerate(gs))
+        g = sp.Integer(1) + sum(c*r**(i+1) for i, c in enumerate(gs))
         f = sp.exp(-Zs*r/n)*g
         En = -Zs**2/n**2
@@ -44,5 +44,6 @@
         c2 = limit_sq_unit(n, l)
         assert sp.simplify(1/norm - sp.Rational(c2.numerator, c2.denominator)*Zs**(2*l+3)) == 0
-        a = [sum(g.coeff(r, m)*(-Zs/n)**(j-m)/fac(j-m) for m in range(j+1)) for j in range(6)]
+        gc = sp.Poly(g, r).all_coeffs()[::-1] + [sp.Integer(0)]*6
+        a = [sum(gc[m]*(-Zs/n)**(j-m)/fac(j-m) for m in range(j+1)) for j in range(6)]
         assert sp.expand(a[1] + Zs/(l+1)) == 0
         assert sp.expand(a[2] - second(l, Zs, En)) == 0
```

Output now:

```
Z = 47, (Z alpha)^2 = 0.1176, bohr = 52.9177 pm
Ritz basis: 40 functions, beta = 18.80 1/bohr
n=4: 2Z/n = 23.500 1/bohr, E = -138.0625 Ry
4s: L(0) = 4, N = 20.1385 bohr^-3/2, (2Z/n)^l = 1 bohr^-0
4s: C = 80.55394, Ritz 80.55394 bohr^-1.5; C/Z^1.5 = 0.25
4s: slope -11.7500 + (-35.2500) = -47.0000, Ritz -47.000000 1/bohr
4s: slope = -0.88817 1/pm, C = 0.20926 pm^-1.5
4p: L(0) = 10, N = 5.19973 bohr^-3/2, (2Z/n)^l = 23.5 bohr^-1
4p: C = 1221.938, Ritz 1221.938 bohr^-2.5; C/Z^2.5 = 0.0806872
4p: slope -11.7500 + (-11.7500) = -23.5000, Ritz -23.500000 1/bohr
4p: slope = -0.44409 1/pm, C = 0.059985 pm^-2.5
4d: L(0) = 6, N = 1.50103 bohr^-3/2, (2Z/n)^l = 552.25 bohr^-2
4d: C = 4973.676, Ritz 4973.676 bohr^-3.5; C/Z^3.5 = 0.00698771
4d: slope -11.7500 + (-3.9167) = -15.6667, Ritz -15.666667 1/bohr
4d: slope = -0.29606 1/pm, C = 0.004614 pm^-3.5
4f: L(0) = 1, N = 0.567338 bohr^-3/2, (2Z/n)^l = 12977.9 bohr^-3
4f: C = 7362.836, Ritz 7362.836 bohr^-4.5; C/Z^4.5 = 0.000220092
4f: slope -11.7500 + (-0.0000) = -11.7500, Ritz -11.750000 1/bohr
4f: slope = -0.22204 1/pm, C = 0.00012907 pm^-4.5
np series, test radius r1 = 0.002 bohr, Z r1 = 0.094, 1 + a1 r1/a0 = 0.953000
2p: E = -552.2500 Ry, C = 3091.28 bohr^-5/2, Ritz slope -23.500000 1/bohr
2p: a2/a0 = 276.1250, Ritz 276.1250 1/bohr^2; f(r1)/f(0) = 0.954087, quadratic 0.954104
3p: E = -245.4444 Ry, C = 1831.87 bohr^-5/2, Ritz slope -23.500000 1/bohr
3p: a2/a0 = 245.4444, Ritz 245.4444 1/bohr^2; f(r1)/f(0) = 0.953969, quadratic 0.953982
4p: E = -138.0625 Ry, C = 1221.94 bohr^-5/2, Ritz slope -23.500000 1/bohr
4p: a2/a0 = 234.7063, Ritz 234.7063 1/bohr^2; f(r1)/f(0) = 0.953928, quadratic 0.953939
5p: E = -88.3600 Ry, C = 884.777 bohr^-5/2, Ritz slope -23.500000 1/bohr
5p: a2/a0 = 229.7360, Ritz 229.7360 1/bohr^2; f(r1)/f(0) = 0.953909, quadratic 0.953919
limit of n^3 C^2/Z^5 for p, value at n=400: 0.444442
Yukawa: lambda = 2.350 1/bohr, W(0) = 220.90 Ry
Yukawa 1s: E = -1996.125 Ry, a0/C = 0.99823, slope -47.00000 1/bohr
Yukawa 2s: E = -361.265 Ry, a0/C = 0.97497, slope -47.00000 1/bohr
Yukawa 2p: E = -356.711 Ry, a0/C = 0.96747, slope -23.50000 1/bohr
Yukawa 3d: E = -74.733 Ry, a0/C = 0.81538, slope -15.66667 1/bohr
smeared: lambda = 9.40 1/bohr, V(0) = -883.6 Ry
smeared lowest l=0: E = -416.325 Ry, |slope| = 0.000000 1/bohr, a2/a0 = -77.879 1/bohr^2
smeared lowest l=1: E = -275.837 Ry, |slope| = 0.000000 1/bohr, a2/a0 = -60.776 1/bohr^2
mass ratio 0.8: 4p Ritz slope -18.80000 1/bohr
continuum l=0: slope -47.000000 (E = 25 Ry), -47.000000 (E = 900 Ry) 1/bohr
continuum l=1: slope -23.500000 (E = 25 Ry), -23.500000 (E = 900 Ry) 1/bohr
continuum l=2: slope -15.666667 (E = 25 Ry), -15.666667 (E = 900 Ry) 1/bohr
done: every assertion held
```
